# One-over-frequency noise from oxide traps with finite cutoffs: test program

```python
# Result under test: independent two-state traps, uniform in depth and energy,
# give the one-sided number spectrum
#   S(nu) = (4 rho / w) [arctan(w tau_slow) - arctan(w tau_fast)],  w = 2 pi nu,
# which is rho/nu between the cutoffs, flat below and 1/nu^2 above.
# rho = trap-number variance per e-fold of relaxation time = D kT A lambda.
# D: trap density per volume and energy; A: channel area; lambda: decay length
# of the tunnelling probability; depth runs from 0 to trap_depth.
# Device: monolayer MoS2 on SiO2; material parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import exp1

rng = np.random.default_rng(12)
q, hbar, m_e = const.e, const.hbar, const.m_e


def close(a, b, rtol):
    return abs(a - b) <= rtol * abs(b)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


# ---------------- device parameters ----------------
temperature = 300.0          # K
mass_oxide = 0.4             # electron masses
barrier = 3.3                # eV, channel to oxide conduction band
thermal_barrier = 0.30       # eV, common lattice-relaxation barrier
tau_prefactor = 1e-10        # s
trap_density = 1e19          # 1/(eV cm^3)
trap_depth = 1.2             # nm
oxide_thickness = 90.0       # nm
eps_oxide = 3.9
area = 1e-8                  # cm^2, 1 um x 1 um
density = 3e12               # channel electrons per cm^2

kT = const.k * temperature / q                                   # eV
lam = 1e9 * hbar / (2 * np.sqrt(2 * mass_oxide * m_e * barrier * q))  # nm
log_span = trap_depth / lam
tau_fast = tau_prefactor * np.exp(thermal_barrier / kT)
tau_slow = tau_fast * np.exp(log_span)
rho = trap_density * kT * area * lam * 1e-7
variance = rho * log_span


def spectrum(nu, t1=tau_fast, t2=tau_slow):
    w = 2 * np.pi * nu
    # difference of the two arctangents written without cancellation
    return 4 * rho / w * np.arctan(w * (t2 - t1) / (1 + w * w * t1 * t2))


def exponent(nu):
    a1, a2 = 2 * np.pi * nu * tau_fast, 2 * np.pi * nu * tau_slow
    angle = np.arctan((a2 - a1) / (1 + a1 * a2))
    return 1 - (a2 / (1 + a2**2) - a1 / (1 + a1**2)) / angle


# ---------------- definition: sum over depth and energy ----------------
node, wt = np.polynomial.legendre.leggauss(160)
depth = (0.5 * trap_depth * (node + 1))[:, None]
depth_w = (0.5 * trap_depth * 1e-7 * wt)[:, None]                # cm
energy = (30 * node)[None, :]                                  # (E-EF)/kT
energy_w = (30 * kT * wt)[None, :]                              # eV
occupation = 1 / (1 + np.exp(energy))
trap_var = (trap_density * area * depth_w * energy_w
            * occupation * (1 - occupation))
tau_depth = tau_fast * np.exp(depth / lam)


def direct(nu, tau=tau_depth, weight=1.0):
    return np.sum(trap_var * weight * 4 * tau
                  / (1 + (2 * np.pi * nu * tau)**2))


# Tunnelling decay length from the Schroedinger equation inside the barrier
curvature = 2 * mass_oxide * m_e * barrier * q / hbar**2 * 1e-18  # 1/nm^2
wave = solve_ivp(lambda s, y: [y[1], curvature * y[0]], (0, 1.2), [1.0, 0.0],
                 t_eval=[0.8, 1.2], rtol=1e-10, atol=1e-12).y[0]
assert close(0.4 / np.log((wave[1] / wave[0])**2), lam, 1e-4)

# One trap: propagate the rate matrix, then transform its covariance
capture, emission, dt = 3.0, 1.0, 0.001
step = expm(np.array([[-capture, emission], [capture, -emission]]) * dt)
filled = capture / (capture + emission)
tau_one = 1 / (capture + emission)
state_p, cov = np.array([0.0, 1.0]), []
for _ in range(10001):
    cov.append(filled * state_p[1] - filled**2)
    state_p = step @ state_p
times, cov = dt * np.arange(10001), np.array(cov)
assert np.allclose(cov, filled * (1 - filled) * np.exp(-times / tau_one),
                   atol=1e-9)
for nu in (0.1, 0.5, 2.0):
    numeric = 4 * simpson(cov * np.cos(2 * np.pi * nu * times), x=times)
    lorentz = (4 * filled * (1 - filled) * tau_one
               / (1 + (2 * np.pi * nu * tau_one)**2))
    assert close(numeric, lorentz, 1e-6)

# Superposition, total variance, local exponent
frequencies = 10.0 ** np.arange(-3, 6)
assert close(trap_var.sum(), variance, 1e-8)
for nu in frequencies:
    assert close(spectrum(nu), direct(nu), 1e-7)
    h = 1e-3
    slope = -np.log(direct(nu * np.exp(h)) / direct(nu * np.exp(-h))) / (2 * h)
    assert abs(slope - exponent(nu)) < 1e-5
log_nu = np.linspace(np.log(1e-6 / tau_slow), np.log(1e6 / tau_fast), 500)
integrand = np.array([direct(np.exp(v)) * np.exp(v) for v in log_nu])
integrated = np.trapezoid(integrand, log_nu) if hasattr(np, "trapezoid") \
    else np.trapz(integrand, log_nu)
assert close(integrated, variance, 1e-5)

# Limits and crossing points of the asymptotes
nu_mid = 1 / (2 * np.pi * np.sqrt(tau_fast * tau_slow))
nu_low, nu_high = 1 / (4 * tau_slow), 1 / (np.pi**2 * tau_fast)
plateau = direct(1e-6 / tau_slow)
nu_tail = 1e3 / tau_fast
tail = direct(nu_tail) * nu_tail**2
middle = direct(nu_mid) * nu_mid
assert close(plateau, 4 * rho * (tau_slow - tau_fast), 1e-6)
assert close(tail, rho / np.pi**2 * (1 / tau_fast - 1 / tau_slow), 1e-5)
# the middle level carries edge corrections of order sqrt(tau_fast/tau_slow)
assert close(middle, rho, 5e-3)
assert close(middle / plateau, nu_low, 5e-3)
assert close(tail / middle, nu_high, 5e-3)

# Band in which the spectrum is within ten per cent of rho/nu
edge = np.tan(np.pi * 0.1 / 2)
band_low = 1 / (2 * np.pi * tau_slow * edge)
band_high = edge / (2 * np.pi * tau_fast)


def shortfall(v):
    return direct(np.exp(v)) * np.exp(v) / rho - 0.9


root_low = np.exp(brentq(shortfall, np.log(nu_low / 100), np.log(nu_mid)))
root_high = np.exp(brentq(shortfall, np.log(nu_mid), np.log(nu_high * 100)))
assert close(root_low, band_low, 1e-3) and close(root_high, band_high, 1e-3)

# Covariance and variance held in a finite band
lag = 0.01
for t in (1e-5, lag, 10.0):
    covariance = rho * (exp1(t / tau_slow) - exp1(t / tau_fast))
    assert close(np.sum(trap_var * np.exp(-t / tau_depth)), covariance, 1e-6)
cov_lag = rho * (exp1(lag / tau_slow) - exp1(lag / tau_fast))
cov_log = rho * (np.log(tau_slow / lag) - np.euler_gamma)
assert close(cov_log, cov_lag, 5e-3)
band_variance = quad(lambda v: direct(np.exp(v)) * np.exp(v),
                     0, np.log(100))[0]
assert close(band_variance, rho * np.log(100), 0.01)

# A depth density proportional to exp(alpha x/lambda) changes the exponent
alpha = np.log(2) / log_span
tilt, h = 2 ** (depth / trap_depth), 0.01
tilted_slope = -np.log(direct(nu_mid * np.exp(h), weight=tilt)
                       / direct(nu_mid * np.exp(-h), weight=tilt)) / (2 * h)
assert abs(tilted_slope - (1 + alpha)) < 3e-3

# Time-domain simulation: 64 groups of 32 telegraph signals, unit time step
groups, members, steps = 64, 32, 32768
taus = 5 * 100 ** ((np.arange(members) + 0.5) / members)
fill = ((np.arange(groups) + 0.5) / groups)[:, None]
decay = np.exp(-1 / taus)[None, :]
stay = (fill + (1 - fill) * decay).astype(np.float32)
enter = (fill * (1 - decay)).astype(np.float32)
state = rng.random((groups, members)) < fill
signal = np.empty((steps, groups))
for k in range(steps):
    state = rng.random((groups, members), dtype=np.float32) \
        < np.where(state, stay, enter)
    signal[k] = state.sum(axis=1)
signal -= members * fill[:, 0]
power = (2 * np.abs(np.fft.rfft(signal, axis=0))**2 / steps).mean(axis=1)
group_var = members * np.mean(fill * (1 - fill))
worst_simulation = 0.0
for first, last in ((4, 16), (40, 80), (300, 600), (1500, 2500)):
    bins = np.arange(first, last + 1)
    w = 2 * np.pi * bins / steps
    law = 4 * group_var / (np.log(100) * w) * (np.arctan(500 * w)
                                               - np.arctan(5 * w))
    deviation = abs(power[bins].mean() / law.mean() - 1)
    # five standard errors of averaged periodograms, plus switching statistics
    assert deviation < 5 / np.sqrt(53 * len(bins)) + 0.03
    worst_simulation = max(worst_simulation, deviation)

# Random devices with discrete traps: mean level and device-to-device spread
devices, levels = 400, []
expected_traps = trap_density * area * trap_depth * 1e-7 * 24 * kT
for _ in range(devices):
    count = rng.poisson(expected_traps)
    f = 1 / (1 + np.exp(rng.uniform(-12, 12, count)))
    t = tau_fast * np.exp(rng.uniform(0, trap_depth, count) / lam)
    levels.append(np.sum(4 * f * (1 - f) * t / (1 + (20 * np.pi * t)**2)))
spread = 1 / np.sqrt(3 * np.pi**2 * rho)
spread_sampled = np.std(levels) / np.mean(levels)
assert close(np.mean(levels), spectrum(10.0), 0.012)
assert close(spread_sampled, spread, 0.18)   # 400 samples: 3.5 per cent error

# ---------------- effects left out of the main model ----------------
# Energy-independent capture rate: relaxation time = occupation * capture time


def averaged_angle(a):
    return np.arctan(a) - np.log1p(a * a) / (2 * a)


def capture_spectrum(nu):
    w = 2 * np.pi * nu
    return 4 * rho / w * (averaged_angle(w * tau_slow)
                          - averaged_angle(w * tau_fast))


capture_ratio = []
for nu in (0.01 * nu_low, 10.0, 10 * nu_high):
    value = direct(nu, tau=tau_depth * occupation)
    assert close(value, capture_spectrum(nu), 1e-5)
    capture_ratio.append(value / spectrum(nu))

# Gaussian spread of the thermal barrier
barrier_spread = 0.05                                            # eV
gh_node, gh_weight = np.polynomial.hermite.hermgauss(60)
factor = np.exp(np.sqrt(2) * barrier_spread / kT * gh_node)


def smeared(nu):
    return np.sum(gh_weight * spectrum(nu, tau_fast * factor,
                                       tau_slow * factor)) / np.sqrt(np.pi)


smear_plateau = smeared(1e-6 / tau_slow) / plateau
assert close(smear_plateau, np.exp((barrier_spread / kT)**2 / 2), 1e-3)
smear_middle = smeared(nu_mid) / spectrum(nu_mid)

# Electrostatics, oxide field and tunnelling
c_ox = eps_oxide * const.epsilon_0 / (oxide_thickness * 1e-9) * 1e-4  # F/cm^2
overdrive = q * density / c_ox
field = overdrive / oxide_thickness                                 # V/nm
action = quad(lambda x: np.sqrt(1 - field * x / barrier) / lam,
              0, trap_depth)[0]
field_factor = np.exp(action - log_span)
fn_exponent = (4 * np.sqrt(2 * mass_oxide * m_e) * (barrier * q)**1.5
               / (3 * hbar * q * field * 1e9))
fn_numeric = quad(lambda x: np.sqrt(max(0, 1 - field * x / barrier)) / lam,
                  0, barrier / field)[0]
assert close(fn_exponent, fn_numeric, 1e-5)
image_ratio = direct(10.0, weight=(1 - depth / oxide_thickness)**2) \
    / direct(10.0)

mass_channel = 0.5                          # two valleys, two spins
states = 4 * mass_channel * m_e / (2 * np.pi * hbar**2) * q * 1e-4
c_quantum = q * states * (1 - np.exp(-density / (states * kT)))


def sheet_density(mu):
    return states * kT * np.log1p(np.exp(mu / kT))


fermi = brentq(lambda mu: sheet_density(mu) - density, -1, 1)
c_numeric = q * (sheet_density(fermi + 1e-5)
                 - sheet_density(fermi - 1e-5)) / 2e-5
assert close(c_quantum, c_numeric, 1e-5)
c_trap = q * trap_density * trap_depth * 1e-7
feedback = c_trap / (c_ox + c_quantum)

# Transport, contacts and thermal noise
mobility, drain_bias = 30.0, 0.1                                 # cm^2/Vs, V
contact_resistance = 1e4                                         # ohm, both
scattering = (1e-15, 1e-14)                                      # V s
mobility_factor = [(1 + s * mobility * density)**2 for s in scattering]
resistance = 1 / (q * density * mobility)
contact_factor = (resistance / (resistance + contact_resistance))**2
electrons = density * area
thermal = 4 * const.k * temperature * resistance / drain_bias**2
nu_thermal = np.exp(brentq(
    lambda v: np.log(spectrum(np.exp(v)) / electrons**2 / thermal), 0, 20))
gate_step = q / (area * c_ox)
hot = 350.0
corner_shift = np.exp(thermal_barrier * q / const.k
                      * (1 / temperature - 1 / hot))

# ---------------- printed numbers ----------------
print(f"Temperature: {temperature:g} K; kT: {1e3 * kT:.3f} meV")
print(f"Oxide mass: {mass_oxide} m_e; tunnel barrier: {barrier} eV")
print(f"Thermal barrier: {thermal_barrier} eV; "
      f"prefactor: {tau_prefactor:g} s")
show("Trap density D", trap_density, "1/(eV cm^3)")
print(f"Trap depth: {trap_depth} nm; oxide: {oxide_thickness:g} nm, "
      f"eps_r {eps_oxide}")
print(f"Channel area: {area * 1e8:g} um^2; density: {density:g} 1/cm^2")
show("Decay length lambda", lam, "nm")
show("Log span ln(tau2/tau1)", log_span)
show("Shortest time tau1", tau_fast, "s")
show("Longest time tau2", tau_slow, "s")
show("Variance per e-fold rho", rho)
show("Total trap-number variance V", variance)
show("Plateau of S", plateau, "1/Hz")
show("Lower crossing 1/(4 tau2)", nu_low, "Hz")
show("Upper crossing 1/(pi^2 tau1)", nu_high, "Hz")
show("S/(rho/nu) at lower crossing", spectrum(nu_low) * nu_low / rho)
show("S/(rho/nu) at upper crossing", spectrum(nu_high) * nu_high / rho)
print(f"Ten-per-cent 1/f band: {band_low:.4g} to {band_high:.4g} Hz")
show("Width of that band", np.log10(band_high / band_low), "decades")
print("nu (Hz) | S (1/Hz) | S/(rho/nu) | local exponent")
for nu in frequencies:
    print(f"{nu:.0e} | {spectrum(nu):.4g} | {spectrum(nu) * nu / rho:.4f}"
          f" | {exponent(nu):.4f}")
show("Integral of S divided by V", integrated / variance)
print(f"Covariance at {lag} s: {cov_lag:.2f}; log form: {cov_log:.2f}")
print(f"Variance in 1-100 Hz: {band_variance:.2f}; "
      f"rho ln(100): {rho * np.log(100):.2f}")
print(f"Trap density doubling over depth: exponent {tilted_slope:.4f}; "
      f"1+alpha {1 + alpha:.4f}")
show("Channel electrons N", electrons)
show("S_I/I^2 at 10 Hz, number only", spectrum(10.0) / electrons**2, "1/Hz")
show("Gate shift per trapped electron", 1e3 * gate_step, "mV")
show("Gate noise at 10 Hz", 1e3 * gate_step * np.sqrt(spectrum(10.0)),
     "mV/sqrt(Hz)")
show("Simulation, worst band deviation", 100 * worst_simulation, "%")
print(f"Device spread at 10 Hz: formula {100 * spread:.2f} %, "
      f"sampled {100 * spread_sampled:.2f} %")
print("Constant capture rate, S ratio at 0.01 lower crossing, 10 Hz,"
      " 10 upper crossing:")
print("  " + ", ".join(f"{r:.4f}" for r in capture_ratio))
print(f"Barrier spread {barrier_spread} eV: plateau x {smear_plateau:.3f}, "
      f"middle x {smear_middle:.4f}")
print(f"Overdrive: {overdrive:.2f} V; oxide field: {10 * field:.3f} MV/cm")
show("Field lowering: tau2 multiplied by", field_factor)
show("Fowler-Nordheim exponent", fn_exponent)
show("Image-charge factor on S at 10 Hz", image_ratio)
print(f"C_ox: {1e6 * c_ox:.4f}, C_quantum: {1e6 * c_quantum:.2f} uF/cm^2 "
      f"(channel mass {mass_channel} m_e)")
print(f"Fermi level from band edge: {1e3 * fermi:.1f} meV; "
      f"trap feedback: {100 * feedback:.2f} %")
print(f"Mobility: {mobility:g} cm^2/Vs; channel: {resistance / 1e3:.1f} kohm")
for s, value in zip(scattering, mobility_factor):
    print(f"Correlated mobility, {s:g} V s: S_I x {value:.3f}")
print(f"Contacts {contact_resistance / 1e3:g} kohm: "
      f"S_I/I^2 x {contact_factor:.3f}")
print(f"Thermal noise at {drain_bias} V: {thermal:.3g} 1/Hz; "
      f"equals trap noise at {nu_thermal:.3g} Hz")
print(f"At {hot:g} K both crossings multiply by {corner_shift:.3f}")
print("verified")
```

Running it gives:

```
Temperature: 300 K; kT: 25.852 meV
Oxide mass: 0.4 m_e; tunnel barrier: 3.3 eV
Thermal barrier: 0.3 eV; prefactor: 1e-10 s
Trap density D: 1e+19 1/(eV cm^3)
Trap depth: 1.2 nm; oxide: 90 nm, eps_r 3.9
Channel area: 1 um^2; density: 3e+12 1/cm^2
Decay length lambda: 0.08495 nm
Log span ln(tau2/tau1): 14.13
Shortest time tau1: 1.096e-05 s
Longest time tau2: 14.96 s
Variance per e-fold rho: 21.96
Total trap-number variance V: 310.2
Plateau of S: 1314 1/Hz
Lower crossing 1/(4 tau2): 0.01671 Hz
Upper crossing 1/(pi^2 tau1): 9245 Hz
S/(rho/nu) at lower crossing: 0.6391
S/(rho/nu) at upper crossing: 0.6391
Ten-per-cent 1/f band: 0.06718 to 2300 Hz
Width of that band: 4.535 decades
nu (Hz) | S (1/Hz) | S/(rho/nu) | local exponent
1e-03 | 1310 | 0.0597 | 0.0058
1e-02 | 1055 | 0.4803 | 0.3385
1e-01 | 204.8 | 0.9325 | 0.9282
1e+00 | 21.81 | 0.9932 | 0.9932
1e+01 | 2.194 | 0.9989 | 0.9998
1e+02 | 0.2186 | 0.9955 | 1.0043
1e+03 | 0.021 | 0.9562 | 1.0456
1e+04 | 0.001353 | 0.6161 | 1.4827
1e+05 | 2.016e-05 | 0.0918 | 1.9862
Integral of S divided by V: 1
Covariance at 0.01 s: 147.88; log form: 147.86
Variance in 1-100 Hz: 100.89; rho ln(100): 101.13
Trap density doubling over depth: exponent 1.0487; 1+alpha 1.0491
Channel electrons N: 3e+04
S_I/I^2 at 10 Hz, number only: 2.437e-09 1/Hz
Gate shift per trapped electron: 0.4176 mV
Gate noise at 10 Hz: 0.6185 mV/sqrt(Hz)
Simulation, worst band deviation: 2.081 %
Device spread at 10 Hz: formula 3.92 %, sampled 4.08 %
Constant capture rate, S ratio at 0.01 lower crossing, 10 Hz, 10 upper crossing:
  0.5000, 0.9956, 2.8784
Barrier spread 0.05 eV: plateau x 6.490, middle x 0.9942
Overdrive: 12.53 V; oxide field: 1.392 MV/cm
Field lowering: tau2 multiplied by: 0.835
Fowler-Nordheim exponent: 186.1
Image-charge factor on S at 10 Hz: 0.9863
C_ox: 0.0384, C_quantum: 16.23 uF/cm^2 (channel mass 0.5 m_e)
Fermi level from band edge: -29.4 meV; trap feedback: 1.18 %
Mobility: 30 cm^2/Vs; channel: 69.4 kohm
Correlated mobility, 1e-15 V s: S_I x 1.188
Correlated mobility, 1e-14 V s: S_I x 3.610
Contacts 10 kohm: S_I/I^2 x 0.764
Thermal noise at 0.1 V: 1.15e-13 1/Hz; equals trap noise at 4.35e+04 Hz
At 350 K both crossings multiply by 5.248
verified
```
